# Peak product of the Scharifker-Hills transient for instantaneous nucleation: test program

```python
"""Peak of the Scharifker-Hills transient, instantaneous nucleation.
Result under test:  i_m^2 t_m = C D (zFc)^2,  C = (1-exp(-x))^2/pi = 0.1629,
with x > 0 the root of exp(x) = 1 + 2x, for the current density
  i(t) = zFc sqrt(D/(pi t)) [1 - exp(-N pi k D t)],  k = sqrt(8 pi c M/rho).
z: ion charge, F: Faraday constant, c: bulk concentration, D: diffusivity,
N: nuclei per area, M/rho: molar volume of the deposit.
Units inside the program: cm, s, mol, A, V, K.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import cKDTree
from scipy.special import erfc, erfcx, lambertw

F = const.N_A * const.e
pi = np.pi

# Example: copper on a titanium nitride barrier, rough typical parameters
z, c, D, N = 2, 1.0e-5, 6.0e-6, 1.0e6
molar_mass, density, T = 63.55, 8.96, 298.0
overpotential = 0.50            # V, magnitude
exchange_current = 5.0e-4       # A/cm2, copper
transfer_coefficient = 0.5
nucleation_rate = 20.0          # 1/s per site
solution_resistance = 2.0       # ohm cm2
capacitance = 20e-6             # F/cm2
sheet_resistance = 200.0        # ohm per square
trench_width = 40e-7            # cm

phi = c * molar_mass / density  # volume fraction of metal in solution
k = np.sqrt(8 * pi * phi)
charge_density = z * F * c
thermal_voltage = const.R * T / F


def current(t, nuclei):
    return (charge_density * np.sqrt(D / (pi * t))
            * -np.expm1(-nuclei * pi * k * D * t))


def power_law_peak(p):
    """Peak root and product constant if extended coverage grows as t**p, p > 1/2."""
    root = brentq(lambda x: np.log1p(2 * p * x) - x, p - 0.5 + 1e-9 + 0.01, 30)
    return root, (1 - np.exp(-root))**2 / pi


x_peak = float(np.real(-0.5 - lambertw(-np.exp(-0.5) / 2, -1)))
C_inst = (1 - np.exp(-x_peak))**2 / pi


def peak_time(nuclei):
    return x_peak / (nuclei * pi * k * D)


# Direct maximization of the dimensional current, several densities
for nuclei in (1e5, 1e6, 1e9):
    centre = np.log(peak_time(1e6) * 1e6 / nuclei)
    found = minimize_scalar(lambda u: -current(np.exp(u), nuclei),
                            bounds=(centre - 3, centre + 4), method="bounded",
                            options={"xatol": 1e-10})
    t_found, i_found = np.exp(found.x), -found.fun
    assert abs(t_found / peak_time(nuclei) - 1) < 1e-6
    assert abs(i_found**2 * t_found / (C_inst * D * charge_density**2) - 1) < 1e-6
assert abs(C_inst - 0.1629) < 5e-5

# Planar diffusion: eigenfunction series of a thick slab
t_test = 1.0
slab = 10 * np.sqrt(D * t_test)
modes = (2 * np.arange(200) + 1) * pi / (2 * slab)
series_flux = 2 * D * c / slab * np.exp(-modes**2 * D * t_test).sum()
assert abs(series_flux / (c * np.sqrt(D / (pi * t_test))) - 1) < 1e-8


# Single hemisphere: moving-boundary similarity solution R = 2 s sqrt(D t)
def radius_ratio(fraction):
    s = brentq(lambda s: 2 * s**2 * (1 - np.sqrt(pi) * s * erfcx(s)) - fraction,
               1e-8, 0.5, xtol=1e-15)
    # mass balance: flux from the concentration profile feeds the growth
    profile = np.exp(-s**2) / s - np.sqrt(pi) * erfc(s)
    gradient = np.exp(-s**2) / s**2 / profile
    assert abs(fraction * gradient / (2 * s) - 1) < 1e-6
    return 2 * s / np.sqrt(2 * fraction)


assert abs(radius_ratio(1e-8) - 1) < 1e-3
unsteady_excess = radius_ratio(phi)**3 - 1   # single-nucleus current

# Equal-current planar zone of one hemisphere, from its integrated growth
steps = 20000
t_edges = np.linspace(0, 1, steps + 1)
r_squared = np.sum(2 * phi * D * np.diff(t_edges))
nucleus_current = 2 * pi * charge_density * D * np.sqrt(r_squared)
zone_area = nucleus_current / (z * F * series_flux)
assert abs(zone_area / (pi * k * D * t_test) - 1) < 1e-6

# Random overlap: discs thrown on a periodic unit square
rng = np.random.default_rng(7)
discs, covered = 3000, []
disc_radius = np.sqrt(x_peak / (discs * pi))
for _ in range(20):
    tree = cKDTree(rng.random((discs, 2)), boxsize=1.0)
    distance, _ = tree.query(rng.random((10000, 2)))
    covered.append(np.mean(distance < disc_radius))
coverage_mc = np.mean(covered)
# statistical error of the mean is about 0.001 to 0.002
assert abs(coverage_mc - (1 - np.exp(-x_peak))) < 0.006


def peak_from_extended(extended, t_guess):
    """Peak time and product constant for a given extended coverage."""
    g = np.log(t_guess)
    res = minimize_scalar(
        lambda u: np.expm1(-extended(np.exp(u))) * np.exp(-(u - g) / 2),
        bounds=(g - 3, g + 12), method="bounded", options={"xatol": 1e-10})
    t = np.exp(res.x)
    return t, np.expm1(-extended(t))**2 / pi


def finite_rate(rate):
    return lambda t: N * pi * k * D * (t + np.expm1(-rate * t) / rate)


def slow_transfer(length, nuclei):
    """length = D / (heterogeneous rate constant)."""
    def extended(t):
        a = 2 * phi * D * t
        r = a / (length + np.sqrt(length**2 + a))
        return nuclei * 2 * pi * r**2 * np.sqrt(pi * D * t) / (r + length)
    return extended


t_m = peak_time(N)
i_m = current(t_m, N)
C_prog = power_law_peak(2.0)[1]
C_kin = power_law_peak(2.5)[1]
assert abs(power_law_peak(1.0)[1] - C_inst) < 1e-9
# small remaining departures from the limiting power laws
assert abs(peak_from_extended(finite_rate(1e-6), t_m)[1] - C_prog) < 1e-3
assert abs(peak_from_extended(slow_transfer(0.1, N), t_m)[1] - C_kin) < 1e-3
C_rate = peak_from_extended(finite_rate(nucleation_rate), t_m)[1]
kinetic_current = exchange_current * np.exp(
    transfer_coefficient * overpotential / thermal_voltage)
kinetic_length = D * charge_density / kinetic_current
C_transfer = peak_from_extended(slow_transfer(kinetic_length, N), t_m)[1]


def absorbing_plane(end, n, slowed=True):
    """Array of hemispheres as a partly absorbing plane.
    Time unit 1/(N pi k D); flux J = sqrt(S/pi) C, S = integral of C
    (S = time if depletion does not slow the growth)."""
    h = end / n
    j = np.arange(1, n + 1, dtype=float)
    w = 4 / 3 * ((j + 1)**1.5 - 2 * j**1.5 + (j - 1)**1.5)
    q = np.sqrt(h / pi)
    tau = h * np.arange(n + 1)
    J, C_old, S_old = np.zeros(n + 1), 1.0, 0.0
    for m in range(1, n + 1):
        past = np.dot(w[:m - 1][::-1], J[1:m])
        C_new = C_old
        for _ in range(8):
            S = S_old + h * (C_old + C_new) / 2 if slowed else tau[m]
            g = np.sqrt(S / pi)
            C_new = (1 - q * past) / (1 + q * 4 / 3 * g)
        J[m] = g * C_new
        C_old, S_old = C_new, S
    return tau, J


def plane_peak(n, slowed=True):
    tau, J = absorbing_plane(6.0, n, slowed)
    spline = CubicSpline(tau, J)
    roots = spline.derivative().roots(extrapolate=False)
    roots = roots[(roots > 0.3) & (roots < 5.9)]
    assert len(roots) == 1
    return roots[0], float(spline(roots[0]))**2 * roots[0]


for slowed, slope in ((True, 5 / 8), (False, 1 / 2)):
    tau, J = absorbing_plane(0.02, 1500, slowed)
    theta = J[-1] * np.sqrt(pi * tau[-1])
    # next order in time shifts the slope by less than 0.01
    assert abs((1 - theta / tau[-1]) / tau[-1] - slope) < 0.02
x_plane, C_plane = plane_peak(3000)
assert abs(C_plane - plane_peak(1500)[1]) < 3e-4
C_plane_free = plane_peak(3000, False)[1]

# Other neglected effects (rough ion data for 0.5 M sulphuric acid)
migration = z**2 * D * 0.01 / (z**2 * D * 0.01 + 9.3e-5 * 0.5 + 1.3e-5 * 0.5)
layer = np.sqrt(pi * D * t_m)
rayleigh = const.g * 100 * 150 * c * layer**3 / (0.01 * D)
electrode = 0.34 + thermal_voltage / 2 * np.log(0.01) - overpotential
hydrogen_drive = thermal_voltage * np.log(0.5) - electrode
hydrogen = 1e-7 * np.exp(0.5 * hydrogen_drive / thermal_voltage)
charging = solution_resistance * capacitance


def barrier_drop(radius):
    return sheet_resistance * i_m * radius**2 / 4


rings = (np.arange(1000) + 0.5) * 1e-4
ring_sum = np.sum(sheet_resistance * 1e-4 / (2 * pi * rings) * i_m * pi * rings**2)
assert abs(ring_sum / barrier_drop(0.1) - 1) < 1e-5

N_trench = 1 / trench_width**2
t_trench = peak_time(N_trench)
i_trench = current(t_trench, N_trench)
C_trench = peak_from_extended(slow_transfer(kinetic_length, N_trench), t_trench)[1]
radius = np.sqrt(2 * phi * D * t_m)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Peak root x", x_peak, digits=6)
show("Covered fraction at peak", 1 - np.exp(-x_peak), digits=5)
show("Covered fraction, random discs", coverage_mc, digits=3)
show("Constant C, instantaneous", C_inst, digits=5)
show("Constant C, progressive limit", C_prog, digits=4)
show("Constant C, slow-transfer limit", C_kin, digits=4)
show("Input ion charge z", z)
show("Input concentration", c, "mol/cm3")
show("Input diffusivity", D, "cm2/s")
show("Input nucleus density", N, "1/cm2")
show("Input molar mass", molar_mass, "g/mol")
show("Input deposit density", density, "g/cm3")
show("Input temperature", T, "K")
show("Input overpotential", overpotential, "V")
show("Input copper exchange current", exchange_current * 1e3, "mA/cm2")
show("Input transfer coefficient", transfer_coefficient)
show("Input nucleation rate per site", nucleation_rate, "1/s")
show("Input solution resistance", solution_resistance, "ohm cm2")
show("Input capacitance", capacitance * 1e6, "uF/cm2")
show("Input barrier sheet resistance", sheet_resistance, "ohm/square")
show("Charge density zFc", charge_density, "C/cm3")
show("Metal volume fraction cM/rho", phi)
show("Growth constant k", k)
show("Peak time", t_m, "s")
show("Peak current density", i_m * 1e3, "mA/cm2")
show("Product i_m^2 t_m", i_m**2 * t_m * 1e6, "mA2 s/cm4")
show("Nucleus radius at peak, undepleted", radius * 1e7, "nm", 3)
show("Mean spacing N^(-1/2)", 1e7 / np.sqrt(N), "nm")
show("Diffusion layer sqrt(pi D t_m)", layer * 1e7, "nm", 3)
show("Radius over spacing", radius * np.sqrt(N), digits=3)
show("C with finite nucleation rate", C_rate)
show("Kinetic length D/rate constant", kinetic_length * 1e7, "nm", 3)
show("C with finite charge transfer", C_transfer)
show("C, absorbing plane, slowed growth", C_plane, digits=3)
show("C, absorbing plane, free growth", C_plane_free, digits=3)
show("Peak x, absorbing plane, slowed", x_plane, digits=3)
show("D inferred/true, absorbing plane", C_plane / C_inst, digits=3)
show("D inferred/true if read progressive", C_inst / C_prog, digits=3)
show("Unsteady excess, one-nucleus current", 100 * unsteady_excess, "%", 2)
show("Copper transference number", 100 * migration, "%", 2)
show("Rayleigh number of diffusion layer", rayleigh, digits=2)
show("Hydrogen current / peak current", 100 * hydrogen / i_m, "%", 2)
show("Charging time", charging * 1e3, "ms", 2)
show("Ohmic loss in solution at peak", i_m * solution_resistance * 1e3, "mV", 2)
show("Barrier drop, coupon radius 1 mm", barrier_drop(0.1) * 1e3, "mV", 2)
show("Barrier drop, 300 mm wafer, formal", barrier_drop(15.0), "V", 2)
show("Trench width", trench_width * 1e7, "nm")
show("Trench: nucleus density needed", N_trench, "1/cm2", 3)
show("Trench density: diffusion-limited peak time", t_trench * 1e3, "ms", 3)
show("Trench density: diffusion-limited peak current", i_trench * 1e3, "mA/cm2", 3)
show("Trench density: ohmic loss, formal", i_trench * solution_resistance, "V", 2)
show("Trench density: C, finite transfer, disc model", C_trench, digits=3)
print("OK")
```

Output:

```
Peak root x: 1.25643
Covered fraction at peak: 0.71533
Covered fraction, random discs: 0.716
Constant C, instantaneous: 0.16288
Constant C, progressive limit: 0.2598
Constant C, slow-transfer limit: 0.2754
Input ion charge z: 2
Input concentration: 1e-05 mol/cm3
Input diffusivity: 6e-06 cm2/s
Input nucleus density: 1e+06 1/cm2
Input molar mass: 63.55 g/mol
Input deposit density: 8.96 g/cm3
Input temperature: 298 K
Input overpotential: 0.5 V
Input copper exchange current: 0.5 mA/cm2
Input transfer coefficient: 0.5
Input nucleation rate per site: 20 1/s
Input solution resistance: 2 ohm cm2
Input capacitance: 20 uF/cm2
Input barrier sheet resistance: 200 ohm/square
Charge density zFc: 1.93 C/cm3
Metal volume fraction cM/rho: 7.093e-05
Growth constant k: 0.04222
Peak time: 1.579 s
Peak current density: 1.518 mA/cm2
Product i_m^2 t_m: 3.639 mA2 s/cm4
Nucleus radius at peak, undepleted: 367 nm
Mean spacing N^(-1/2): 1e+04 nm
Diffusion layer sqrt(pi D t_m): 5.46e+04 nm
Radius over spacing: 0.0367
C with finite nucleation rate: 0.1692
Kinetic length D/rate constant: 13.7 nm
C with finite charge transfer: 0.1703
C, absorbing plane, slowed growth: 0.144
C, absorbing plane, free growth: 0.189
Peak x, absorbing plane, slowed: 1.25
D inferred/true, absorbing plane: 0.882
D inferred/true if read progressive: 0.627
Unsteady excess, one-nucleus current: 1.6 %
Copper transference number: 0.45 %
Rayleigh number of diffusion layer: 4
Hydrogen current / peak current: 0.33 %
Charging time: 0.04 ms
Ohmic loss in solution at peak: 3 mV
Barrier drop, coupon radius 1 mm: 0.76 mV
Barrier drop, 300 mm wafer, formal: 17 V
Trench width: 40 nm
Trench: nucleus density needed: 6.25e+10 1/cm2
Trench density: diffusion-limited peak time: 0.0253 ms
Trench density: diffusion-limited peak current: 380 mA/cm2
Trench density: ohmic loss, formal: 0.76 V
Trench density: C, finite transfer, disc model: 0.266
OK
```
